Image charges for an electron midway between two metal plates

**Problem**

Two flat, parallel metal plates are separated by d = 1 nm. The gap is filled with a dielectric of relative permittivity ε = 10. The plates are ideal conductors held at zero potential, the dielectric is uniform up to their faces, and the electron is a point charge at rest midway between them.

(a) Find the positions and charges of all the images.

(b) Sum their potential at the electron, and show why the order of summation matters.

(c) Find how far the plates lower the electron's energy, in eV.

The lowering is measured from the energy of the same electron in unbounded dielectric. This is the reference used when a tunnel barrier is first drawn as a rectangle, without image forces.

Formulas are in Hartree atomic units, in which e²/(4πε₀) = 1. For numbers in eV and nm, each energy formula is multiplied by C = e²/(4πε₀) = 1.440 eV nm.

**Hints**

1. Reflection in a plate reverses the sign of a charge. An image that cures one plate spoils the other, so it must be reflected again.

2. Cut the set of images off at a finite distance and ask what potential is left on the plates.

3. The images are not fixed charges. They grow in proportion to the charge that induces them.

**Solution**

*(a) The images.* Put the electron at z = 0 and the plates at z = ±d/2. The energy is quadratic in the charge, so its sign does not matter, and a unit positive source may be used. Reflection in the right plate takes z to d − z, and reflection in the left plate takes z to −d − z. The source therefore has images of charge −1 at d and −d. The image at d, reflected in the left plate, gives a charge +1 at −2d. The image at −d, reflected in the right plate, gives +1 at 2d. Continuing in this way,

position nd, charge (−1)ⁿ, n = ±1, ±2, ±3, …

All images lie outside the gap, so they add no charge inside it. To check the right plate, call the source n = 0 and pair charge n with charge 1 − n. Their distances from the plane z = d/2 are equal:

|nd − d/2| = |(1 − n)d − d/2|.

The integers n and 1 − n have opposite parity, so the two charges are opposite and their potentials cancel at every point of the plate. The left plate follows by symmetry.

*(b) The sum and its order.* Keep all images with |n| ≤ N. On the right plate, the charge n = −N has lost its partner N + 1. It lies (N + 1/2)d from the plate, so the potential left there is at most 1/[ε(N + 1/2)d], which vanishes as N grows. Summing outward, with both signs kept to the same distance, thus meets the boundary condition.

At the electron, the images n and −n are both at distance |n|d. The induced potential is

φ = (2/εd) Σₙ₌₁ (−1)ⁿ/n.

To evaluate the series, start from the finite geometric sum

1 − t + t² − … + (−t)ᴺ⁻¹ = [1 − (−t)ᴺ]/(1 + t)

and integrate over t from 0 to 1. The left side becomes 1 − 1/2 + 1/3 − … up to the N-th term. On the right, the first part gives ln 2. The second part is no larger than ∫₀¹ tᴺ dt = 1/(N + 1), which vanishes. Hence

1 − 1/2 + 1/3 − 1/4 + … = ln 2,

φ = −2 ln 2/(εd).

The series converges only because its signs alternate, so another order can give another value. Suppose two even shells are added for each odd one. After M odd and 2M even shells, write H(M) = 1 + 1/2 + … + 1/M. The odd terms sum to H(2M) − H(M)/2 and the even terms to H(2M)/2. Their difference is

[H(2M) − H(M)]/2 → (ln 2)/2,

because H(2M) − H(M) equals 1 − 1/2 + 1/3 − … − 1/(2M), the balanced sum of M odd and M even terms, which tends to ln 2. The energy would come out half as large.

The electrostatics shows what went wrong. Compared with the balanced set, this one has extra positive charges at ±2md, with m from M + 1 to 2M. They are all remote, and across the gap they produce the nearly uniform potential

2 Σ 1/(2mεd) = [H(2M) − H(M)]/(εd) → ln 2/(εd).

The plates then sit at this potential instead of zero. The rearranged series solves a different problem.

*(c) The energy.* Build up the charge from 0 to q. When it has the value q′, the induced potential is q′φ, where φ belongs to unit charge. The work done against the induced potential is

W = ∫₀^q q′φ dq′ = q²φ/2.

For an electron q² = 1, so

W = −ln 2/(εd).

The lowering is Δ = −W. With the given numbers,

Δ = C ln 2/(εd) = (1.440 eV nm × 0.6931)/(10 × 1 nm) = 0.0998 eV,

or 0.00367 hartree. The barrier is lowered at its midpoint by about 0.10 eV.

The partial sums show the slow approach. Stopping after shells 1, 2, 3 and 4 gives 0.144, 0.072, 0.120 and 0.084 eV. Ten shells give 0.093 eV and a hundred give 0.099 eV.

The first of these has a simple meaning. A single plate at distance s lowers the energy by 1/(4εs). With s = d/2, two plates treated independently give 2 × 1/(2εd) = 1/(εd), or 0.144 eV. This is 44% above the correct value, because it omits the images of images.

The result scales as 1/(εd): doubling either the gap or the permittivity halves the lowering.

**Variation 1: away from the midpoint**

*Find the image energy at distance x from one plate, and its effect on tunnelling.*

Put the plates at 0 and d, and let u = x/d, with 0 < u < 1. Repeated reflection gives charges of the original sign at x + 2nd for n ≠ 0, and opposite charges at 2nd − x for every integer n. Their distances from the electron are 2|n|d and 2|x − nd|. Including the factor one half and grouping the terms by distance,

W(x) = −(1/4εd) { 1/u + Σₙ₌₁ [1/(n + u) + 1/(n − u) − 2/n] }.

The first two terms in the square bracket add to 2n/(n² − u²). Subtracting 2/n leaves 2u²/[n(n² − u²)], so

W(x) = −(1/4εd) { 1/u + 2u² Σₙ₌₁ 1/[n(n² − u²)] }.

Near the plate at x = 0 the first term dominates and W tends to −1/(4εx), the result for one plate. In the earlier form, each of 1/u, 1/(n + u) and 1/(n − u) is convex in u. The energy is also unchanged when u is replaced by 1 − u. The lowering is therefore smallest at the midpoint. It is 0.361 eV at x = 0.1 nm, 0.184 eV at 0.2 nm, 0.128 eV at 0.3 nm and 0.100 eV at 0.5 nm.

This form also confirms the factor one half. The images of the original sign lie in pairs at equal distances on either side, so their forces cancel. The opposite images, at separation 2(x − nd), give the force

F = −(1/4ε) Σ sgn(x − nd)/(x − nd)²,

summed over all integers n. Differentiating W(x) gives −dW/dx equal to this F. Without the factor one half, the slope would be twice the actual force. Numerical integration of F gives 0.0838 eV for the work needed to move the electron from x = 0.2 nm to the midpoint, which agrees with 0.1836 − 0.0998 eV.

For tunnelling, take a barrier Φ = 1.5 eV above the Fermi level and an effective mass m = 0.4 electron masses. Consider an electron at the Fermi level, at normal incidence and zero bias. In the WKB approximation the transmission is exp(−S), with

S = 2 ∫ √{2m[Φ + W(x)]} dx

taken between the points where Φ + W = 0. Without images, S = 7.94. Lowering the whole barrier by the midpoint value gives S = 7.67, which raises the transmission by the factor exp(0.27) = 1.3. Numerical integration with the full W(x) gives S = 6.88 and a factor of 2.9. For ideal plates, the midpoint value thus understates the effect of the images on the transmission, because the lowering is larger everywhere else.

The factor 2.9 should not be read closely. The turning points lie only 0.024 nm from the plates, less than an atomic spacing, where a continuum dielectric with a sharp face has no clear meaning.

In Julliere's model of a magnetic junction, the parallel and antiparallel conductances share one transmission factor, which cancels from their relative difference. The image energy found here is the same for both spins. It can change the magnetoresistance only in a description that goes beyond that common factor, for example one in which the two spins decay differently in the barrier, or one that matches the wavefunctions at the faces. In the second kind the spins have different wavevectors in the metal, and the spin dependence of the transmission changes with the barrier height even when both spins decay at the same rate.

**Variation 2: a metal that the field can enter**

*Replace the ideal plates by metals with Thomas–Fermi screening length λ, and estimate the lowering at the midpoint.*

Return to z = 0 at the midpoint and resolve the potential into waves of wavevector k along the plates. In unbounded dielectric, a unit charge gives the component

(2π/εk) exp(−k|z|).

Let r be the fraction of such a component reflected by a plate. Travel to the plate and back multiplies it by q = r exp(−kd), where q now denotes this factor and no longer a charge. Let R be the total amplitude leaving the midplane on either side, in units of the source's own amplitude. It consists of the direct part and the part arriving from the opposite plate:

R = 1 + qR, so R = 1/(1 − q).

At the midplane, the outgoing and returning parts add to R + qR = (1 + q)/(1 − q). Subtracting the direct part, 1, leaves 2q/(1 − q). With the factor one half, and d²k = 2πk dk,

W = (1/2) ∫ [d²k/(2π)²] (2π/εk) [2q/(1 − q)] = (1/ε) ∫₀^∞ [q/(1 − q)] dk.

For ideal plates r = −1, and the integrand is −1/[exp(kd) + 1]. Its integral is −ln 2/d, so the earlier result returns without any image charges.

In a Thomas–Fermi metal with background permittivity 1, the component decays as exp(−κs) with depth s, where κ² = k² + 1/λ². Continuity of the potential at the face makes the transmitted amplitude 1 + r. Continuity of the normal displacement requires εk(1 − r) = κ(1 + r). Hence

r = (εk − κ)/(εk + κ).

The factor exp(−kd) limits the important k to roughly 1/d. The plates are nearly ideal if εk is much less than κ there, that is, if ελ is much less than d. A rough metallic value λ = 0.05 nm gives ελ = 0.5 nm, so the condition fails. Numerical integration gives a lowering of 0.043 eV, less than half the ideal value. The number is sensitive to the rough λ: it is 0.059 eV for λ = 0.03 nm and 0.024 eV for λ = 0.08 nm.

The change is greater near the plates. Components with εk greater than κ are reflected without a change of sign, and close to a plate they make the image energy positive. For λ = 0.05 nm the sign changes 0.14 nm from each plate. With the barrier and mass of Variation 1, the images in this model give S = 8.36 and reduce the transmission by the factor 0.65 instead of raising it. Nearly all of this comes from the last 0.05 nm at each plate: if W is held constant inside that distance, the factor is 0.96, and with ε = 6.5 it is 1.10. The model itself is doubtful there, so neither result settles the effect in a real junction this thin.

**Comparison with a real barrier**

The numbers used here resemble those of a very thin SiC barrier. Its static permittivity is roughly 10, and the barrier height and mass above are rough typical values. The static permittivity assumes that the ions have time to respond. The semiclassical traversal time, md divided by the decaying momentum √(2mΦ), is 0.87 fs. For an optical phonon of roughly 0.12 eV, frequency times this time is 0.16 rad, so the lattice hardly moves. The electronic permittivity, roughly 6.5, is then the better choice. With ideal plates it raises the lowering to 0.154 eV, and with λ = 0.05 nm the lowering is 0.088 eV. The closeness of this last value to 0.10 eV comes from two corrections of opposite sign that partly cancel for these parameters; for λ from 0.03 to 0.08 nm the value runs from 0.109 to 0.064 eV. All these values are estimates, since both the local permittivity and the Thomas–Fermi response are doubtful over a few atomic layers.

The tunnelling exponents carry a further limit. They use the one-band decay √(2mE), with E the depth below the conduction-band edge, which holds only near that edge. In SiC, with a gap E_g of roughly 2.4 to 3.3 eV depending on the polytype, a depth of 1.5 eV lies near or past the middle of the gap. A rough two-band form, √{2mE(1 − E/E_g)}, with E_g = 3.26 eV gives S = 5.8 without images, and for ideal plates the factors 1.3 and 2.9 fall to 1.04 and 1.6, because the decay hardly depends on energy near midgap. The traversal time is shorter in this form, so the lattice still cannot follow.

The bias and the effective mass also affect the barrier and the tunnelling. Between ideal plates, a bias of 0.1 V produces a field of 1 MV/cm. Plates that the field can enter take up part of the bias, and the field in the gap is smaller. With identical plates, the midpoint is lowered in either case by a further 0.05 eV relative to the Fermi level of the emitter. With the barrier held at 1.5 eV and images left out, changing the mass from 0.3 to 0.6 moves S from 6.9 to 9.7, more than the images do. Thermal emission over the barrier, by contrast, matters little at 300 K: the thermal factor for passing over the midpoint is about exp(−54), against exp(−7.9) for tunnelling without images.

Numerical values quoted here were computed with a short program.
